# Scaling theory of localization for non-interacting electrons in disordered conductors: a numerical check

```python
# One-parameter scaling theory of localization (orthogonal class, T = 0, no interaction).
# g: conductance per spin in e^2/h, L: size, l: mean free path, eps = d-2, t = ln(L/l).
# Under test: beta = dln g/dln L -> eps - a/g (a = 1/pi at d = 2) and -> ln g; no metal for
# d <= 2; g_c ~ a/eps, nu = 1/eps + O(1), s = eps*nu. xi is defined by ln g ~ -L/xi.
# Model A: beta = d-1-(1+y)ln(1+1/y), y = g/g1, g1 = 2a.  Model B: beta = eps - ln(1+a/g).
# Weak localization: delta g = -S, S = (2/K^2) sum 1/lambda over diffusion modes.
# Hartree atomic units; tight-binding energies in units of the hopping.
import math
import numpy as np
import sympy as sp
from scipy import constants as C
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import roots_legendre

rng = np.random.default_rng(7)
a = 1 / math.pi
g1 = 2 * a
dos = 1 / (2 * math.pi)  # 2D density of states per spin, m = 1

# ---- Drude conductance, vertex and Cooperon kernel by quadrature (parabolic band)
kF, mfp = 0.5, 20.0
EF, tau = kF**2 / 2, mfp / kF
eta = 1 / (2 * tau)
def band(f):
    return quad(f, -EF, EF, points=[0])[0] + quad(f, EF, np.inf)[0]
g_kubo = 2 * dos * band(lambda z: (z + EF) * eta**2 / (z * z + eta**2)**2)
vertex = dos * band(lambda z: (z + EF) / (z * z + eta**2)**2)
vertex_formula = kF**2 / 2 * 4 * math.pi * dos * tau**3
assert abs(g_kubo / (kF * mfp / 2) - 1) < 1e-3 and abs(vertex / vertex_formula - 1) < 1e-3
print(f"Kubo quadrature, kF*l = {kF*mfp:.0f}: g = {g_kubo:.4f}, kF*l/2 = {kF*mfp/2:.4f} e^2/h")
print(f"vertex integral / formula = {vertex/vertex_formula:.5f}")
def kernel(Q, l):
    et = kF / (2 * l)
    n, w = roots_legendre(400)
    p0 = math.atan(-EF / et)
    p = p0 + (n + 1) * (math.pi / 2 - p0) / 2
    z = et * np.tan(p)
    shift = np.sqrt(2 * (z + EF))[:, None] * Q * np.cos(2 * np.pi * np.arange(64) / 64) / 2
    zz = z[:, None] + Q * Q / 8
    f = (1 / ((-zz - shift + 1j * et) * (-zz + shift - 1j * et))).real.mean(1)
    return np.sum(w * f / np.cos(p)**2)
lk, Ql = 200.0, 0.05
ratio = (1 - kernel(Ql / lk, lk) / kernel(0, lk)) / (Ql**2 / 2)
assert abs(ratio - 1) < 0.01  # corrections O(1/(kF l)) and O((Ql)^2)
print(f"Cooperon kernel, kF*l = {kF*lk:.0f}, Q*l = {Ql}: (1-K)/(tau D Q^2) = {ratio:.4f}")

# ---- mode sums
def mode_sum(K, W):
    lx = 4 * np.sin(np.pi * np.arange(1, K) / (2 * K))**2
    ly = 4 * np.sin(np.pi * np.arange(W) / (2 * W))**2
    return 2 / K**2 * np.sum(1 / (lx[:, None] + ly[None, :]))
wire = mode_sum(2000, 1)
slope = (mode_sum(1600, 1600) - mode_sum(800, 800)) / math.log(2)
assert abs(wire - 1 / 3) < 1e-5 and abs(slope / a - 1) < 0.01
print(f"S(wire) = {wire:.5f}; 2D dS/dlnL = {slope:.4f}, 1/pi = {a:.4f}")

# ---- L x L network of chaotic cavities, N channels per link
def cavity(b, n, cls):
    q, r = np.linalg.qr(rng.normal(size=(b, n, n)) + 1j * rng.normal(size=(b, n, n)))
    dg = np.diagonal(r, axis1=1, axis2=2)
    U = q * (dg / abs(dg))[:, None, :]
    if cls == "unitary":
        return U
    M = np.eye(n) if cls == "orthogonal" else np.kron(np.eye(n // 2), [[0, 1], [-1, 0]])
    return U @ M @ U.transpose(0, 2, 1)
def blockdiag(ms):
    n = sum(m.shape[1] for m in ms)
    out, o = np.zeros((ms[0].shape[0], n, n), complex), 0
    for m in ms:
        k = m.shape[1]
        out[:, o:o + k, o:o + k] = m
        o += k
    return out
def join(S, p, q, sign):
    i = np.concatenate([p, q])
    e = np.setdiff1d(np.arange(S.shape[1]), i)
    link = np.kron([[0, 1], [sign, 0]], np.eye(len(p)))
    sub = lambda r, c: S[:, r[:, None], c[None, :]]
    return sub(e, e) + sub(e, i) @ np.linalg.solve(link - sub(i, i), sub(i, e))
def column(b, W, N, cls, sign):
    sizes = [N * (2 + (j > 0) + (j < W - 1)) for j in range(W)]
    S = blockdiag([cavity(b, n, cls) for n in sizes])
    if W == 1:
        return S
    off = np.concatenate([[0], np.cumsum(sizes)])
    up = np.concatenate([np.arange(off[j + 1] - N, off[j + 1]) for j in range(W - 1)])
    down = np.concatenate([off[j] + 2 * N + np.arange(N) for j in range(1, W)])
    S = join(S, up, down, sign)
    left = np.concatenate([2 * N * j + np.arange(N) for j in range(W)])
    o = np.concatenate([left, left + N])
    return S[:, o[:, None], o[None, :]]
def network(b, L, N, cls):
    sign, n = (-1 if cls == "symplectic" else 1), L * N
    S = column(b, L, N, cls, sign)
    for _ in range(L - 1):
        S = join(blockdiag([S, column(b, L, N, cls, sign)]),
                 np.arange(n, 2 * n), np.arange(2 * n, 3 * n), sign)
    assert np.allclose(S[0] @ S[0].conj().T, np.eye(2 * n), atol=1e-8)
    if cls != "unitary":
        assert np.allclose(S[0].T, sign * S[0], atol=1e-8)
    return (abs(S[:, n:, :n])**2).sum((1, 2))
N = 6
print(f"cavity networks, N = {N} channels per link, g in e^2/h")
for L, batches in ((1, 20), (2, 6), (4, 3)):
    S_wl, g_cl = mode_sum(L + 1, L), N * L / (L + 1)
    print(f" L = {L}: classical g = {g_cl:.3f}, S = {S_wl:.3f}, samples = {100*batches}")
    for cls, f in (("orthogonal", -1), ("unitary", 0), ("symplectic", 1)):
        g = np.concatenate([network(100, L, N, cls) for _ in range(batches)])
        err = g.std() / math.sqrt(g.size)
        tol = 4 * err + 1.5 * S_wl**2 / g_cl  # statistics plus next order in 1/g
        assert tol < 0.5 * S_wl and abs(g.mean() - g_cl - f * S_wl) < tol
        print(f"  {cls}: delta g = {g.mean()-g_cl:+.3f} +- {err:.3f}")

# ---- Anderson model: additivity of -<ln T> in 1D, exponential decay in 2D
assert abs(quad(lambda th: math.log(1 - 1.6 * math.cos(th) + 0.64), 0, 2 * math.pi)[0]) < 1e-8
E = 0.5
k = math.acos(E / 2)
gs, coupling = np.exp(-1j * k), 4 * math.sin(k)**2
W1, ns = 1.0, 20000
x1 = quad(lambda e: math.log1p(e * e / coupling), -W1 / 2, W1 / 2)[0] / W1
prev, acc, xs = np.full(ns, gs), np.zeros(ns), {}
for n in range(1, 401):
    den = E - W1 * (rng.random(ns) - 0.5) - prev
    if n in (25, 50, 100, 200, 400):
        xs[n] = -(math.log(coupling) + acc - 2 * np.log(abs(den - gs))).mean()
    prev = 1 / den
    acc += 2 * np.log(abs(prev))
print(f"1D chain E = {E}, W = {W1}: single-site -<ln T> = {x1:.5f}")
for n, x in xs.items():
    assert abs(x / (n * x1) - 1) < 0.05  # phase correlations enter at order W^4
    if 2 * n in xs:
        assert abs(xs[2 * n] / x - 2) < 0.06
print(" -<ln T> at L=25,50,100,200,400: " + " ".join(f"{x:.3f}" for x in xs.values()))
W2, lng = 30.0, []
for L in (6, 12, 18):
    I = np.eye(L)
    H0 = np.eye(L, k=1) + np.eye(L, k=-1)
    prev, prod = gs * I, I
    for n in range(L):
        A = E * I - H0 - W2 * (rng.random((800, L, 1)) - 0.5) * I - prev
        prev = np.linalg.inv(A - gs * I * (n == L - 1))
        prod = prod @ prev
    lng.append(np.log(coupling * (abs(prod)**2).sum((1, 2))).mean())
inc = (lng[2] - lng[1]) / (lng[1] - lng[0])
assert lng[1] < lng[0] < 0 and abs(inc - 1) < 0.2  # subleading L^(1/3) term and statistics
print(f"2D W = {W2:.0f}: <ln g> at L=6,12,18: " + " ".join(f"{v:.2f}" for v in lng))
print(f" ratio of increments = {inc:.3f} (power law: {math.log(1.5)/math.log(2):.3f})")

# ---- limits and monotonicity of the scaling functions
u, Ls, ep, sg, aa = sp.symbols("u L epsilon sigma a", positive=True)
ser = sp.series((1 + 1 / u) * sp.log(1 + u), u, 0, 3).removeO()
assert sp.expand(ser - (1 + u / 2 - u**2 / 6)) == 0
gL = sg * Ls**ep - aa * (Ls**ep - 1) / ep
assert sp.simplify(sp.expand(Ls * sp.diff(gL, Ls) - (ep * gL - aa))) == 0
betaA = lambda e: (lambda g: 1 + e - (1 + g / g1) * math.log1p(g1 / g))
betaB = lambda e: (lambda g: e - math.log1p(a / g))
for mk in (betaA, betaB):
    v = np.array([mk(0)(g) for g in np.logspace(-12, 5, 400)])
    assert np.all(np.diff(v) > 0) and np.all(v < 0)
    assert abs(mk(0)(1e5) * 1e5 + a) < 1e-4
    assert abs(mk(0)(1e-10) - mk(0)(1e-12) - math.log(100)) < 1e-6

# ---- numerical flow in ln g
def rhs(beta):
    return lambda t, y: [beta(math.exp(y[0]))]
def t_to(beta, u0, u1):
    ev = lambda t, y: y[0] - u1
    ev.terminal = True
    s = solve_ivp(rhs(beta), (0, 5000), [u0], "DOP853", events=ev, rtol=1e-12, atol=1e-13)
    return s.t_events[0][0]
def ln_xi(beta, u0):  # ln(xi/l), using beta = -L/xi deep in the insulator
    return t_to(beta, u0, -60.0) - math.log(-beta(math.exp(-60.0)))
xof = lambda g: math.log1p(g1 / g)
assert abs(t_to(betaA(-1), math.log(50), -5) - math.log(xof(math.exp(-5)) / xof(50))) < 1e-8
for d in (1.0, 1.5):
    p = (ln_xi(betaA(d - 2), math.log(1e6)) - ln_xi(betaA(d - 2), math.log(1e5))) / math.log(10)
    assert abs(p * (2 - d) - 1) < 1e-3
    print(f"d = {d}: dln xi/dln g0 = {p:.4f}, 1/(2-d) = {1/(2-d):.4f}")
dl = ln_xi(betaA(0), math.log(40)) - ln_xi(betaA(0), math.log(20))
pred = 20 / a + 2 / 3 * math.log(2)
assert abs(dl - pred) < 0.01  # remainder O(1/g0)
print(f"d = 2, A: ln xi(g0=40) - ln xi(g0=20) = {dl:.4f}, predicted {pred:.4f}")
e0 = 0.1
for g0, gt in ((4.0, 30.0), (3.0, 1.0)):
    t = t_to(lambda g: e0 - a / g, math.log(g0), math.log(gt))
    assert abs(a / e0 + (g0 - a / e0) * math.exp(e0 * t) - gt) < 1e-6
assert abs(t_to(lambda g: -a / g, math.log(5), 0.0) - 4 / a) < 1e-7
d1, d2 = 1e-5, 1e-6
print("model eps g_c[e^2/h] a/eps nu(flow) nu(formula) nu-1/eps s(flow)")
for name, mk, c in (("A", betaA, 2 / 3), ("B", betaB, 0.5)):
    for e in (1.0, 0.2, 0.1, 0.05):
        b = mk(e)
        uc = brentq(lambda w: b(math.exp(w)), -5, 8, xtol=1e-15)
        nu = (ln_xi(b, uc - d2) - ln_xi(b, uc - d1)) / math.log(d1 / d2)
        s = e * (t_to(b, uc + d2, 21.0) - t_to(b, uc + d1, 21.0)) / math.log(d1 / d2)
        gc = math.exp(uc)
        nf = 1 / (1 - (1 + e) * math.exp(-xof(gc))) if name == "A" else 1 / (1 - math.exp(-e))
        assert abs(nu / nf - 1) < 1e-3 and abs(s / (e * nf) - 1) < 1e-3
        assert abs(gc * e / a - 1) < e
        if e < 0.11:
            assert abs(nu - 1 / e - c) < 0.03
        print(f"{name} {e:.2f} {gc:.4f} {a/e:.4f} {nu:.4f} {nf:.4f} {nu-1/e:.4f} {s:.4f}")
bu = lambda g: e0 - 1 / g**2
uc = -0.5 * math.log(e0)
nuU = (t_to(bu, uc - d2, uc - 0.7) - t_to(bu, uc - d1, uc - 0.7)) / math.log(d1 / d2)
assert abs(nuU * 2 * e0 - 1) < 1e-3
print(f"beta = eps - 1/g^2, eps = {e0}: nu(flow) = {nuU:.4f}, 1/(2 eps) = {1/(2*e0):.4f}")

# ---- worked example: model 2D electron gas
um = C.physical_constants["Bohr radius"][0] * 1e6
RK, Lx = C.h / C.e**2, 1000.0
print(f"example: m = 1, kF = {kF} 1/bohr, EF = {EF:.4f} Ha, g1 = {g1:.4f}, h/e^2 = {RK:.1f} ohm")
for l in (20.0, 8.0):
    g0, tx = kF * l / 2, math.log(Lx / l)
    gA = math.exp(solve_ivp(rhs(betaA(0)), (0, tx), [math.log(g0)], rtol=1e-10, atol=1e-12).y[0, -1])
    xo, lA = l * math.exp(g0 / a), ln_xi(betaA(0), math.log(g0))
    check = quad(lambda w: -1 / betaA(0)(math.exp(w)), -60, math.log(g0), limit=200)[0]
    assert abs(check - t_to(betaA(0), math.log(g0), -60.0)) < 1e-6
    print(f" l = {l:.0f} bohr: tau = {l/kF:.1f} a.u., D = {kF*l/2:.2f} a.u., g0 = {g0:.2f} e^2/h")
    print(f"  sheet resistance (two spins) = {RK/(2*g0):.0f} ohm")
    print(f"  L = {Lx:.0f} bohr: ln(L/l) = {tx:.3f}, g one-loop = {g0-a*tx:.3f}, g A = {gA:.3f}")
    print(f"  one-loop: ln(xi/l) = {g0/a:.3f}, xi = {xo:.3e} bohr = {xo*um:.4g} um")
    print(f"  model A: ln(xi/l) = {lA:.3f}, xi = {l*math.exp(lA):.3e} bohr = {l*math.exp(lA)*um:.4g} um")
print("verified")
```

It prints:

```
Kubo quadrature, kF*l = 10: g = 5.0005, kF*l/2 = 5.0000 e^2/h
vertex integral / formula = 1.00011
Cooperon kernel, kF*l = 100, Q*l = 0.05: (1-K)/(tau D Q^2) = 1.0013
S(wire) = 0.33333; 2D dS/dlnL = 0.3186, 1/pi = 0.3183
cavity networks, N = 6 channels per link, g in e^2/h
 L = 1: classical g = 3.000, S = 0.250, samples = 2000
  orthogonal: delta g = -0.237 +- 0.008
  unitary: delta g = +0.008 +- 0.006
  symplectic: delta g = +0.272 +- 0.008
 L = 2: classical g = 4.000, S = 0.415, samples = 600
  orthogonal: delta g = -0.400 +- 0.015
  unitary: delta g = +0.001 +- 0.012
  symplectic: delta g = +0.450 +- 0.016
 L = 4: classical g = 4.800, S = 0.639, samples = 300
  orthogonal: delta g = -0.610 +- 0.024
  unitary: delta g = -0.024 +- 0.017
  symplectic: delta g = +0.655 +- 0.025
1D chain E = 0.5, W = 1.0: single-site -<ln T> = 0.02179
 -<ln T> at L=25,50,100,200,400: 0.553 1.116 2.219 4.442 8.930
2D W = 30: <ln g> at L=6,12,18: -12.86 -25.33 -37.35
 ratio of increments = 0.963 (power law: 0.585)
d = 1.0: dln xi/dln g0 = 1.0000, 1/(2-d) = 1.0000
d = 1.5: dln xi/dln g0 = 2.0000, 1/(2-d) = 2.0000
d = 2, A: ln xi(g0=40) - ln xi(g0=20) = 63.2922, predicted 63.2940
model eps g_c[e^2/h] a/eps nu(flow) nu(formula) nu-1/eps s(flow)
A 1.00 0.1623 0.3183 1.6846 1.6846 0.6846 1.6846
A 0.20 1.3928 1.5915 5.6677 5.6677 0.6677 1.1335
A 0.10 2.9778 3.1831 10.6669 10.6669 0.6669 1.0667
A 0.05 6.1575 6.3662 20.6667 20.6667 0.6667 1.0333
B 1.00 0.1852 0.3183 1.5820 1.5820 0.5820 1.5820
B 0.20 1.4377 1.5915 5.5166 5.5167 0.5166 1.1033
B 0.10 3.0266 3.1831 10.5083 10.5083 0.5083 1.0508
B 0.05 6.2084 6.3662 20.5041 20.5042 0.5041 1.0252
beta = eps - 1/g^2, eps = 0.1: nu(flow) = 5.0000, 1/(2 eps) = 5.0000
example: m = 1, kF = 0.5 1/bohr, EF = 0.1250 Ha, g1 = 0.6366, h/e^2 = 25812.8 ohm
 l = 20 bohr: tau = 40.0 a.u., D = 5.00 a.u., g0 = 5.00 e^2/h
  sheet resistance (two spins) = 2581 ohm
  L = 1000 bohr: ln(L/l) = 3.912, g one-loop = 3.755, g A = 3.811
  one-loop: ln(xi/l) = 15.708, xi = 1.327e+08 bohr = 7023 um
  model A: ln(xi/l) = 17.610, xi = 8.892e+08 bohr = 4.705e+04 um
 l = 8 bohr: tau = 16.0 a.u., D = 2.00 a.u., g0 = 2.00 e^2/h
  sheet resistance (two spins) = 6453 ohm
  L = 1000 bohr: ln(L/l) = 4.828, g one-loop = 0.463, g A = 0.676
  one-loop: ln(xi/l) = 6.283, xi = 4.284e+03 bohr = 0.2267 um
  model A: ln(xi/l) = 7.594, xi = 1.589e+04 bohr = 0.8406 um
verified
```
